# The moving-boundary correction to the parabolic oxidation constant, part 1

(Sections cited here and not found follow in the second part.)

## A tenth of a nanometre

Silicon is oxidized in steam for 4 h at 1273 K and 760 Torr. With rough values for the oxidant's diffusivity and solubility, and an inner interface that consumes every arriving molecule at once, the usual quasi-steady calculation gives an oxide 1085.44 nm thick. Solving the same diffusion problem without the quasi-steady approximation gives 1085.32 nm. So many digits are kept only to show the difference, 0.123 nm; the inputs do not fix the thickness itself nearly so well.

Expressed through the parabolic constant, the loss is a fraction $2.272 \times 10^{-4}$. The ratio of dissolved oxidant at the outer surface to oxidant bound in the oxide is $6.818 \times 10^{-4}$, three times as large. Why does the moving boundary slow the growth at all, and why by one third of this ratio?

## The model and its units of counting

Let $X(t)$ be the oxide thickness and $c(x,t)$ the concentration of dissolved oxidant. The coordinate $x$ is fixed in the oxide, with $x = 0$ at its outer surface and $x = X(t)$ at the interface with the silicon. The assumptions are these.

- The layer is planar, and the oxide is rigid and uniform.
- The diffusivity $D$ is constant.
- The outer surface is held at $c(0,t) = C$, with no resistance on the gas side.
- The inner interface is perfectly reactive, so that $c(X,t) = 0$.
- There is no oxide at the start: $X(0) = 0$.

New oxide forms at the inner interface and occupies more volume than the silicon it replaces. It therefore pushes the older oxide outward. Seen from the silicon, the whole oxide moves as a rigid body; seen from the oxide, it is at rest. In the coordinate chosen here there is thus no convection term, and the interface recedes from $x = 0$ at the full speed $X' = dX/dt$, whatever part of the thickness was formerly silicon.

Let $N$ be the number of oxidant units incorporated per volume of oxide. The unit may be a molecule or an atom, but $C$ and $N$ must count the same one. For dry oxygen, one O$_2$ molecule makes one SiO$_2$ unit. Counting atoms instead doubles both $C$ and $N$ and leaves their ratio unchanged. In steam the reaction is

$$\mathrm{Si} + 2\,\mathrm{H_2O} \to \mathrm{SiO_2} + 2\,\mathrm{H_2},$$

so two water molecules are used per SiO$_2$ unit, and $N$ counted in water molecules is twice the density of SiO$_2$ units. The ratio that governs everything below is

$$\varepsilon = \frac{C}{N}.$$

## Balance in the oxide and at the interface

The flux toward the silicon is $J = -D\,c_x$, where subscripts denote partial derivatives. Conservation inside the oxide, $c_t = -J_x$, gives

$$c_t = D\,c_{xx}, \qquad 0 < x < X(t). \tag{1}$$

The condition at the moving interface follows from counting all the oxidant per unit area, dissolved and bound. It can enter only through the outer surface, so

$$\frac{d}{dt}\left[\int_0^X c\,dx + N X\right] = J(0,t).$$

The upper limit of the integral moves, and its derivative therefore has two parts:

$$\frac{d}{dt}\int_0^X c\,dx = \int_0^X c_t\,dx + c(X,t)\,X'.$$

By conservation, $\int_0^X c_t\,dx = J(0,t) - J(X,t)$. Inserting both results and cancelling $J(0,t)$ leaves

$$J(X,t) = \left[N + c(X,t)\right] X'.$$

The second term in the bracket is the oxidant needed to fill the newly made oxide up to the interface concentration. For a perfectly reactive interface that concentration is zero, and

$$-D\,c_x(X,t) = N X'. \tag{2}$$

No approximation has been made in dropping $c(X,t)\,X'$ here. The correction we are looking for must come from the interior of the oxide, that is, from $c_t$ in equation (1).

## The quasi-steady law

Suppose first that $c_t$ may be neglected. Then $c_{xx} = 0$, and the two boundary values give a straight line,

$$c = C\left(1 - \frac{x}{X}\right), \qquad J = \frac{DC}{X}.$$

Equation (2) becomes $N X X' = DC$. Since $X X' = \tfrac12\,d(X^2)/dt$, integration from zero thickness yields

$$X^2 = B_0 t, \qquad B_0 = \frac{2DC}{N} = 2D\varepsilon. \tag{3}$$

The straight line is a good approximation if diffusion across the oxide is fast compared with the growth. The diffusion time is of order $X^2/D$. Dividing it by the growth time $t$ and using (3) gives

$$\frac{X^2/D}{t} \approx 2\varepsilon.$$

In the steam example the two times are 19.6 s and 14400 s, with ratio $1.36 \times 10^{-3}$. This ratio stays the same as the oxide thickens, because both times grow in proportion to $X^2$. The error of the quasi-steady law therefore does not fade with time. It remains a fixed fraction, and that is why it can be absorbed into a changed parabolic constant.

## The similarity solution

The problem has no built-in length: $D$, $t$ and the pure number $\varepsilon$ provide only the length $\sqrt{Dt}$. We therefore try

$$c = C f(\eta), \qquad \eta = \frac{x}{2\sqrt{Dt}}.$$

At fixed $x$, $\eta$ varies as $t^{-1/2}$, so $\eta_t = -\eta/(2t)$. At fixed $t$, $\eta_x = 1/(2\sqrt{Dt})$. Hence

$$c_t = -\frac{C\eta}{2t} f', \qquad D\,c_{xx} = \frac{C}{4t} f''.$$

Equation (1) then requires

$$f'' = -2\eta f'. \tag{4}$$

This is a first-order equation for $f'$, with solution $f' = K e^{-\eta^2}$. We integrate once more, using

$$\operatorname{erf} z = \frac{2}{\sqrt{\pi}} \int_0^z e^{-s^2}\,ds.$$

The concentration must vanish at $x = X$. Since $f$ is monotonic, it vanishes at one value of $\eta$ only. Call this value $\lambda$. The interface position is then

$$X = 2\lambda\sqrt{Dt}, \tag{5}$$

which also satisfies $X(0) = 0$. The conditions $f(0) = 1$ and $f(\lambda) = 0$ fix both constants of integration:

$$c = C\left[1 - \frac{\operatorname{erf}\left(x/2\sqrt{Dt}\right)}{\operatorname{erf}\lambda}\right]. \tag{6}$$

Squaring (5) gives $X^2 = Bt$ with

$$B = 4D\lambda^2. \tag{7}$$

The growth is thus parabolic without any assumption that $\varepsilon$ is small. What remains is to find $\lambda$.

## The interface fixes the constant

Differentiating (6), and using $d(\operatorname{erf}\eta)/d\eta = (2/\sqrt\pi)\,e^{-\eta^2}$, we obtain

$$c_x = -\frac{C}{\operatorname{erf}\lambda}\,\frac{2}{\sqrt\pi}\,e^{-\eta^2}\,\frac{1}{2\sqrt{Dt}} = -\frac{C e^{-\eta^2}}{\sqrt{\pi D t}\,\operatorname{erf}\lambda}.$$

The flux is therefore

$$J(x,t) = C\sqrt{\frac{D}{\pi t}}\;\frac{e^{-\eta^2}}{\operatorname{erf}\lambda}. \tag{8}$$

At the interface $\eta = \lambda$. On the other side of (2), equation (5) gives $N X' = N\lambda\sqrt{D/t}$. Equating the two, the factor $\sqrt{D/t}$ cancels, as it must if $\lambda$ is to be constant:

$$\frac{C e^{-\lambda^2}}{\sqrt\pi\,\operatorname{erf}\lambda} = N\lambda.$$

Rearranged, this is

$$\sqrt\pi\,\lambda\,e^{\lambda^2} \operatorname{erf}\lambda = \varepsilon. \tag{9}$$

Each factor containing $\lambda$ increases for $\lambda > 0$. The left side therefore rises steadily from zero to infinity, and there is one positive root for every $\varepsilon > 0$.

## Expanding the condition

To expand (9), define

$$h(\lambda) = e^{\lambda^2}\int_0^\lambda e^{-s^2}\,ds = \frac{\sqrt\pi}{2}\,e^{\lambda^2}\operatorname{erf}\lambda.$$

The left side of (9) is then $2\lambda h$. Differentiating the product gives $h' = 2\lambda h + 1$, with $h(0) = 0$. Since $h$ is odd, write

$$h = \sum_{n\ge0} a_n \lambda^{2n+1}.$$

The constant term of the differential equation gives $a_0 = 1$. The coefficient of $\lambda^{2n}$ for $n \ge 1$ gives $(2n+1)\,a_n = 2a_{n-1}$. Repeated use of this relation leads to

$$a_n = \frac{2^n}{(2n+1)!!}, \qquad (2n+1)!! = 1\cdot3\cdot5\cdots(2n+1).$$

Now let $y = 2\lambda^2$. The general term of $2\lambda h$ is

$$\frac{2^{n+1}\lambda^{2n+2}}{(2n+1)!!} = \frac{y^{n+1}}{(2n+1)!!},$$

so (9) reads

$$y\,S(y) = \varepsilon, \qquad S(y) = \sum_{n\ge0}\frac{y^n}{(2n+1)!!} = 1 + \frac{y}{3} + \frac{y^2}{15} + \cdots \tag{10}$$

From (7), $B = 2Dy$, while $B_0 = 2D\varepsilon$. Therefore

$$\frac{B}{B_0} = \frac{y}{\varepsilon} = \frac{1}{S(y)}. \tag{11}$$

## The leading fraction

For small $\varepsilon$ put $y = \varepsilon + p\varepsilon^2 + q\varepsilon^3 + \cdots$. Through third order,

$$y^2 = \varepsilon^2 + 2p\varepsilon^3, \qquad y^3 = \varepsilon^3.$$

Insert these into $y + y^2/3 + y^3/15 + \cdots = \varepsilon$. The terms of second and third order must vanish separately:

$$p + \frac13 = 0, \qquad q + \frac{2p}{3} + \frac1{15} = 0.$$

Thus $p = -1/3$, and

$$q = \frac29 - \frac1{15} = \frac{10 - 3}{45} = \frac{7}{45}.$$

Dividing $y$ by $\varepsilon$ gives the result:

$$B = \frac{2DC}{N}\left[1 - \frac{C}{3N} + \frac{7}{45}\left(\frac{C}{N}\right)^2 - \cdots\right]. \tag{12}$$

The fraction $C/(3N)$ is the leading part of the reduction for small $C/N$, and the next term makes the reduction slightly smaller.

## The steam example

The rough inputs are $D = 6.0\times10^{-10}$ cm$^2$/s, $C = 3.0\times10^{19}$ cm$^{-3}$ and $N = 4.4\times10^{22}$ cm$^{-3}$, the last two counted in water molecules. Then

$$\varepsilon = \frac{3.0\times10^{19}}{4.4\times10^{22}} = 6.818\times10^{-4}.$$

The quasi-steady constant is $2D\varepsilon = 8.182\times10^{-13}$ cm$^2$/s. There are 3600 s in an hour and $10^8$ µm$^2$ in a cm$^2$, so $B_0 = 0.29455$ µm$^2$/h. After 4 h,

$$X = \sqrt{0.29455\times4}\ \text{µm} = 1085.44\ \text{nm}.$$

The leading fraction is $\varepsilon/3 = 2.2727\times10^{-4}$. The next term subtracts $7\varepsilon^2/45 = 7\times10^{-8}$, which gives the exact reduction of $2.2720\times10^{-4}$. The exact constant is $B = 0.29448$ µm$^2$/h.

Thickness varies as the square root of $B$, so its fractional loss is half as large. This gives $1085.44\times1.136\times10^{-4} = 0.123$ nm, the difference from which we started.

## Bounds that hold for every ratio

Equation (11) also gives limits that do not require small $\varepsilon$. For $y > 0$ every term of $S$ is positive, so $S > 1$. For an upper limit, separate the first term and renumber the rest:

$$S - 1 = \sum_{n\ge0}\frac{y^{n+1}}{(2n+3)!!}.$$

Because $(2n+3)!! = (2n+3)\,(2n+1)!! \ge 3\,(2n+1)!!$, with equality only for $n = 0$,

$$S - 1 < \frac{y}{3}\sum_{n\ge0}\frac{y^n}{(2n+1)!!} = \frac{yS}{3} = \frac{\varepsilon}{3}.$$

It follows that

$$\frac{B_0}{1 + \varepsilon/3} < B < B_0. \tag{13}$$

The fractional reduction is therefore smaller than $(\varepsilon/3)/(1+\varepsilon/3)$, and hence smaller than $\varepsilon/3$. The leading fraction overestimates the reduction at every positive $\varepsilon$.

At the opposite extreme, $\varepsilon \gg 1$, the root $\lambda$ is large and $\operatorname{erf}\lambda$ is close to one. The logarithm of (9) is then dominated by $\lambda^2 \approx \ln\varepsilon$, so that the ratio of $B$ to $4D\ln(C/N)$ tends to one. It does so very slowly, because the neglected terms include $\ln\lambda$: at $C/N = 1000$, $B$ is still about 21% below $4D\ln(C/N)$. The constant still grows with $C$, but far more slowly than $B_0$. This is a limit of the equations rather than of an oxide: a layer holding more dissolved than bound oxidant would hardly remain rigid with a constant diffusivity.

# Part II. The origin of the third, and its importance

## Symbols and results carried over

The oxide occupies $0 < x < X(t)$. Its dissolved oxidant has concentration $c$, diffusivity $D$ and flux $J = -D\,c_x$. The boundary values are $c(0,t) = C$ and $c(X,t) = 0$, and $N$ oxidant units are bound per volume of oxide. With $\varepsilon = C/N$, Part I used

$$c_t = D\,c_{xx}, \qquad J(X,t) = N X', \tag{14}$$

and found $X^2 = Bt$, where $B = 4D\lambda^2$ and $y = 2\lambda^2 = \varepsilon - \varepsilon^2/3 + \cdots$. The quasi-steady value is $B_0 = 2DC/N$, and $B/B_0 = 1 - \varepsilon/3 + 7\varepsilon^2/45 - \cdots$.

## A ledger of number times distance

As the oxide grows, it must be filled with dissolved oxidant. The linear profile holds $CX/2$ per unit area, while the bound oxidant amounts to $NX$. Comparing these numbers suggests a loss of $C/(2N)$, which is too large. The comparison leaves out how far each oxidant has had to travel.

Integrate the flux over the oxide:

$$\int_0^X J\,dx = -D\left[c(X,t) - c(0,t)\right] = DC. \tag{15}$$

The result does not depend on the shape of the profile. The left side is the rate at which oxidant is carried inward, measured as number times distance per unit area. Diffusion thus supplies a fixed amount of transport, $DC$ per unit time, whether or not the state is steady.

To see how this transport is spent, multiply $c_t = -J_x$ by $x$ and integrate by parts:

$$\int_0^X x\,c_t\,dx = -X J(X,t) + \int_0^X J\,dx = -N X X' + DC.$$

The last step used (14) and (15). Let the first moment of the dissolved oxidant be

$$M = \int_0^X x\,c\,dx.$$

Its time derivative is $M' = \int_0^X x\,c_t\,dx + X\,c(X,t)\,X'$, and the second part vanishes because the interface concentration is zero. Hence

$$\frac{d}{dt}\left[\frac{N X^2}{2} + M\right] = DC.$$

For zero initial thickness,

$$\frac{N X^2}{2} + M = DCt. \tag{16}$$

The first term belongs to the bound oxidant, each unit carried from the surface to the depth at which it was incorporated. The second belongs to the oxidant still dissolved.

We have found the exact parabolic law, whose constant lies below the quasi-steady one by the leading fraction $C/(3N)$, and a transport balance, equation (16), that counts both bound and dissolved oxidant. It remains to use this balance to explain the factor one third, to see how the correction changes with the way oxidant is stored, and to compare it with the effect of a finite reaction rate.
